# Two-Photon Absorption Between Parabolic Bands by Allowed-Forbidden Transitions: test program

```python
"""Degenerate two-photon absorption, parabolic bands, allowed-forbidden path.

Result under test (Gaussian units), with dI/dz = -beta I^2:
  beta = (1024 sqrt(2) pi/3) e^4 P^2 sqrt(mu) F(x) / (n^2 m^2 c^2 Eg^(7/2))
  F(x) = (2x-1)^(3/2) / (2x)^5, largest at x = 5/7
x: photon energy / gap Eg; mu: reduced mass; n: refractive index;
P^2 = |e.p_cv|^2: squared interband momentum element along the polarization.
Energies in eV and masses in electron masses unless a name says otherwise.
"""
import numpy as np
import sympy as sp
import mpmath as mp
import scipy.constants as C
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar

# Rough values in the regime of gallium nitride, one valence band
GAP, M_C, M_V, INDEX, E_MOM = 3.4, 0.2, 1.0, 2.4, 7.0  # E_MOM = 2 P^2/m
MU = 1 / (1 / M_C + 1 / M_V)
EV = C.e


def shape(x):
    return (2 * x - 1) ** 1.5 / (2 * x) ** 5


def beta_formula(x, gap=GAP, root_mu=np.sqrt(MU)):
    """Closed formula evaluated in Gaussian units, returned in cm/GW."""
    charge, mass, light = C.e * C.c * 10, C.m_e * 1e3, C.c * 100
    erg = EV * 1e7
    p_squared = mass * E_MOM * erg / 2
    value = 1024 * np.sqrt(2) * np.pi / 3 * charge**4 * p_squared
    value *= root_mu * np.sqrt(mass) * shape(x)
    value /= INDEX**2 * mass**2 * light**2 * (gap * erg) ** 3.5
    return value * 1e16


def beta_sum(x, mc=(M_C,) * 3, mv=(M_V,) * 3, points=100, width=0.03):
    """Golden-rule k-sum in SI with explicit intermediate states, cm/GW.

    The delta function is a Gaussian of relative width `width`;
    polarization is along the first axis.
    """
    mc, mv = np.array(mc), np.array(mv)
    mu = 1 / (1 / mc + 1 / mv)
    photon = x * GAP * EV
    excess = 2 * photon - GAP * EV
    omega = photon / C.hbar
    intensity = 1e14
    field = np.sqrt(2 * intensity / (INDEX * C.epsilon_0 * C.c))
    coupling = C.e * field / (2 * C.m_e * omega)
    p_cv = np.sqrt(C.m_e * E_MOM * EV / 2)
    top = np.sqrt(2 * C.m_e * mu * excess * (1 + 6 * width)) / C.hbar
    unit = (np.arange(points) + 0.5) / points
    k = [top[0] * unit[:, None, None], top[1] * unit[None, :, None],
         top[2] * unit[None, None, :]]
    e_c = GAP * EV + sum((C.hbar * k[i])**2 / (2 * C.m_e * mc[i])
                         for i in range(3))
    e_v = -sum((C.hbar * k[i])**2 / (2 * C.m_e * mv[i]) for i in range(3))
    p_cc, p_vv = C.hbar * k[0] / mc[0], -C.hbar * k[0] / mv[0]
    amplitude = coupling**2 * p_cv * (p_cc / (e_v + photon - e_c)
                                      + p_vv / photon)
    sigma = width * excess
    delta = np.exp(-0.5 * ((e_c - e_v - 2 * photon) / sigma)**2)
    delta /= sigma * np.sqrt(2 * np.pi)
    cell = np.prod(top / points)
    total = 8 * cell * np.sum(amplitude**2 * delta)  # eight octants
    rate = 2 * np.pi / C.hbar * 2 / (2 * np.pi)**3 * total
    return 2 * photon * rate / intensity**2 * 1e11


# Absolute value and spectrum against the k-sum
for x_test in (0.6, 5 / 7, 0.9):
    assert abs(beta_sum(x_test) / beta_formula(x_test) - 1) < 5e-3
peak_sum = minimize_scalar(lambda x: -beta_sum(x), bounds=(0.6, 0.85),
                           method="bounded", options={"xatol": 1e-5}).x
assert abs(peak_sum - 5 / 7) < 1e-3

# Ellipsoidal bands: sqrt(mu) -> sqrt(mu_x mu_y mu_z) / mu_x
mc_e, mv_e = np.array([0.2, 0.3, 0.15]), np.array([1.0, 0.3, 3.0])
mu_e = 1 / (1 / mc_e + 1 / mv_e)
ellipsoid = beta_formula(0.7, root_mu=np.sqrt(np.prod(mu_e)) / mu_e[0])
assert abs(beta_sum(0.7, mc_e, mv_e) / ellipsoid - 1) < 5e-3

# Stationary points by symbolic algebra
s = sp.symbols("s", positive=True)
f_sym = (2 * s - 1)**sp.Rational(3, 2) / (2 * s)**5
log_slope = sp.together(sp.simplify(sp.diff(f_sym, s) / f_sym))
roots = sp.solve(sp.numer(log_slope), s)
assert roots == [sp.Rational(5, 7)]
assert sp.diff(f_sym, s, 2).subs(s, roots[0]).evalf() < 0
rate_slope = sp.together(sp.simplify(log_slope - 1 / s))
rate_roots = sp.solve(sp.numer(rate_slope), s)
assert rate_roots == [sp.Rational(2, 3)]

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1, -1]).astype(complex)


def floquet_ratio(pair, remote, k=0.03, drive=0.01, order=6):
    """Two-photon splitting / pair-path prediction, for unit gap.

    H(q) = (1/2 + remote q^2) SZ + pair q SX, with q = k + drive cos(wt).
    """
    size = 2 * order + 1
    static = ((0.5 + remote * (k**2 + drive**2 / 2)) * SZ + pair * k * SX)
    first = drive / 2 * (pair * SX + 2 * remote * k * SZ)
    second = remote * drive**2 / 4 * SZ
    hop1 = np.eye(size, k=1) + np.eye(size, k=-1)
    hop2 = np.eye(size, k=2) + np.eye(size, k=-2)
    fixed = (np.kron(np.eye(size), static) + np.kron(hop1, first)
             + np.kron(hop2, second))
    ladder = np.kron(np.diag(np.arange(-order, order + 1)), np.eye(2))

    def splitting(w):
        levels = np.linalg.eigvalsh(fixed + w * ladder)
        near = levels[np.argsort(abs(levels))[:2]]
        return abs(near[0] - near[1])

    center = np.sqrt((0.5 + remote * k**2)**2 + (pair * k)**2)
    best = minimize_scalar(splitting, bounds=(center - 1e-3, center + 1e-3),
                           method="bounded", options={"xatol": 1e-10})
    inverse_mu = 4 * (pair**2 + remote)
    predicted = 2 * (drive / 2)**2 * pair * inverse_mu * k / best.x
    return best.fun / predicted


# Amplitude of the pair path, then the remote-band factor 1 + mu/(4 mu')
ratio_pair = floquet_ratio(1.0, 0.0)
assert abs(ratio_pair - 1) < 0.01
for pair, remote in ((0.2, 1.0), (0.7, 0.5)):
    expected = 1 + remote / (4 * (pair**2 + remote))
    assert abs(floquet_ratio(pair, remote) / expected - 1) < 0.01


def coupled_factor(x):
    """Isotropic coupled (hyperbolic) / parabolic beta, both P set by mu."""
    y = 2 * x
    return ((y + 1) / 2)**1.5 / y * (1 - 0.6 * (1 - 1 / y**2))


def coupled_numeric(x):
    """Same ratio from four-band matrices, unit gap and unit coupling."""
    k = np.sqrt(x**2 - 0.25)
    nodes, weights = np.polynomial.legendre.leggauss(8)
    alpha_x, alpha_z = np.kron(SX, SX), np.kron(SX, SZ)
    mean = 0.0
    for u, w in zip(nodes, weights):
        h = 0.5 * np.kron(SZ, np.eye(2)) + k * (
            u * alpha_z + np.sqrt(1 - u * u) * alpha_x)
        energy, vec = np.linalg.eigh(h)
        a = vec.conj().T @ alpha_z @ vec
        green = np.diag(1 / (energy[0] + x - energy))
        amp = (a @ green @ a)[2:, :2]
        mean += w / 2 * np.sum(abs(amp)**2) / 2
    step = 1e-5
    gap_at = lambda q: 2 * np.sqrt(0.25 + q * q)
    slope = (gap_at(k + step) - gap_at(k - step)) / (2 * step)
    k_par = np.sqrt((2 * x - 1) / 2)
    parabolic = (4 * k_par / x)**2 / 3 * k_par**2 / (4 * k_par)
    return mean * k**2 / slope / parabolic


for x_test in (0.55, 5 / 7, 0.9):
    assert abs(coupled_numeric(x_test) / coupled_factor(x_test) - 1) < 1e-6

# Electron-hole attraction: p-wave enhancement at the origin
EPS_STATIC = 9.5
rydberg = C.value("Rydberg constant times hc in eV") * MU / EPS_STATIC**2


def exciton_factor(x):
    eta = np.sqrt(rydberg / (GAP * (2 * x - 1)))
    return 2 * np.pi * eta / (1 - np.exp(-2 * np.pi * eta)) * (1 + eta**2)


eta_test = np.sqrt(rydberg / (GAP * 0.4))
wave = mp.coulombf(1, -eta_test, 1e-4) / mp.coulombf(1, 0, 1e-4)
assert abs(float(wave)**2 / exciton_factor(0.7) - 1) < 1e-3

X_PEAK = 5 / 7
OSCILLATOR = 7.0  # rough single-oscillator energy for the index


def index_factor(x):
    """n(peak)^2 / n(x)^2 for a single-oscillator index."""
    strength = (INDEX**2 - 1) * (1 - (X_PEAK * GAP / OSCILLATOR)**2)
    return INDEX**2 / (1 + strength / (1 - (x * GAP / OSCILLATOR)**2))


def peak_with(factor):
    return minimize_scalar(lambda x: -shape(x) * factor(x),
                           bounds=(0.51, 0.99), method="bounded",
                           options={"xatol": 1e-8}).x


# Worked example at the peak
photon = X_PEAK * GAP
excess = 2 * photon - GAP
omega = photon * EV / C.hbar
k_final = np.sqrt(2 * MU * C.m_e * excess * EV) / C.hbar
beta = beta_formula(X_PEAK)
scale = beta * INDEX**2 * GAP**3.5 / (E_MOM * np.sqrt(MU) * shape(X_PEAK))
intensity, thickness, pulse = 10.0, 0.03, 100e-15  # GW/cm2, cm, s
transmission = 1 / (1 + beta * intensity * thickness)
flow = solve_ivp(lambda z, i: -beta * i**2, (0, thickness), [intensity],
                 rtol=1e-9, atol=1e-11)
assert abs(flow.y[0, -1] / intensity - transmission) < 1e-6
carriers = beta * intensity**2 * 1e9 * pulse / (2 * photon * EV)
field = np.sqrt(2 * intensity * 1e13 / (INDEX * C.epsilon_0 * C.c))
keldysh = omega * np.sqrt(MU * C.m_e * GAP * EV) / (C.e * field)

# Neglected effects for the same numbers
remote_share = 1 - MU * 2 * E_MOM / GAP
remote_factor = (1 + remote_share / 4)**2
M_V_AXIS = 2.0
mu_axis = 1 / (1 / M_C + 1 / M_V_AXIS)
GAP_DROP = 0.075
hot_gap = GAP - GAP_DROP
hot_ratio = beta_formula(photon / hot_gap, gap=hot_gap) / beta
DC_FIELD = 3e8
dc_energy = ((C.e * DC_FIELD * C.hbar)**2 / (2 * MU * C.m_e))**(1 / 3) / EV
DOPING = 1e25
fermi = (C.hbar**2 * (3 * np.pi**2 * DOPING)**(2 / 3)
         / (2 * M_C * C.m_e) / EV)

print(f"gap (rough) = {GAP:.2f} eV")
print(f"electron, hole mass (rough) = {M_C:.2f}, {M_V:.2f} m")
print(f"reduced mass = {MU:.4f} m")
print(f"refractive index (rough) = {INDEX:.2f}")
print(f"2P^2/m (rough) = {E_MOM:.2f} eV")
print(f"x at maximum of F, symbolic = {roots[0]} = {X_PEAK:.5f}")
print(f"x at maximum, numerical k-sum = {peak_sum:.5f}")
print(f"x at maximum of rate at fixed intensity = {rate_roots[0]}")
print(f"F at maximum = {shape(X_PEAK):.5f}")
print(f"photon energy at peak = {photon:.4f} eV")
print(f"wavelength at peak = {C.h * C.c / (photon * EV) * 1e9:.1f} nm")
print(f"excess energy 2hw-Eg at peak = {excess:.4f} eV")
print(f"final wave number at peak = {k_final * 1e-9:.3f} 1/nm")
print(f"K in beta=K(2P^2/m)sqrt(mu/m)F/(n^2 Eg^3.5) = {scale:.1f}"
      " cm eV^2.5/GW")
print(f"beta at peak, formula = {beta:.4f} cm/GW")
print(f"beta at peak, k-sum = {beta_sum(X_PEAK):.4f} cm/GW")
for x_show in (0.55, 0.6, 0.8, 0.9):
    print(f"x = {x_show:.2f}: F = {shape(x_show):.5f}, "
          f"beta = {beta_formula(x_show):.4f} cm/GW")
print(f"Floquet splitting / pair formula = {ratio_pair:.4f}")
print(f"intensity inside wafer = {intensity:.1f} GW/cm2")
print(f"wafer thickness = {thickness * 1e4:.0f} um")
print(f"transmission without reflection = {transmission:.4f}")
print(f"pulse length = {pulse * 1e15:.0f} fs")
print(f"carrier density at entrance = {carriers:.3e} 1/cm3")
print(f"optical field amplitude = {field * 1e-8:.3f} MV/cm")
print(f"Keldysh parameter = {keldysh:.1f}")
print(f"coupled/parabolic beta, P set by mass, at 5/7 = {coupled_factor(X_PEAK):.3f}")
print(f"x of maximum with coupled bands = {peak_with(coupled_factor):.4f}")
print(f"static dielectric constant (rough) = {EPS_STATIC:.1f}")
print(f"exciton Rydberg = {rydberg * 1e3:.1f} meV")
print(f"zero-separation p-wave enhancement at 5/7 = {exciton_factor(X_PEAK):.3f}")
print(f"x of maximum with this enhancement = {peak_with(exciton_factor):.4f}")
print(f"index oscillator energy (rough) = {OSCILLATOR:.1f} eV")
print(f"x of maximum with index dispersion = {peak_with(index_factor):.4f}")
print(f"leftover curvature share mu/mu' = {remote_share:.3f}")
print(f"beta factor if remote bands alone gave that share = {remote_factor:.3f}")
print(f"hole mass along c axis (rough) = {M_V_AXIS:.1f} m")
print(f"anisotropy factor, light across c = {np.sqrt(mu_axis / MU):.3f}")
print(f"gap drop, 300 to 450 K (rough) = {GAP_DROP * 1e3:.0f} meV")
print(f"hot/cold beta at same wavelength = {hot_ratio:.3f}")
print(f"dc field near breakdown (rough) = {DC_FIELD * 1e-8:.1f} MV/cm")
print(f"electro-optic energy in that field = {dc_energy:.3f} eV")
print(f"doping for band-filling check = {DOPING * 1e-6:.1e} 1/cm3")
print(f"Fermi energy at that doping, 0 K = {fermi:.4f} eV")
print(f"electron final energy at peak = {excess * MU / M_C:.4f} eV")
print("tests ok")
```

It prints:

```
gap (rough) = 3.40 eV
electron, hole mass (rough) = 0.20, 1.00 m
reduced mass = 0.1667 m
refractive index (rough) = 2.40
2P^2/m (rough) = 7.00 eV
x at maximum of F, symbolic = 5/7 = 0.71429
x at maximum, numerical k-sum = 0.71431
x at maximum of rate at fixed intensity = 2/3
F at maximum = 0.04715
photon energy at peak = 2.4286 eV
wavelength at peak = 510.5 nm
excess energy 2hw-Eg at peak = 1.4571 eV
final wave number at peak = 2.525 1/nm
K in beta=K(2P^2/m)sqrt(mu/m)F/(n^2 Eg^3.5) = 4579.1 cm eV^2.5/GW
beta at peak, formula = 1.4782 cm/GW
beta at peak, k-sum = 1.4778 cm/GW
x = 0.55: F = 0.01964, beta = 0.6155 cm/GW
x = 0.60: F = 0.03595, beta = 1.1268 cm/GW
x = 0.80: F = 0.04432, beta = 1.3894 cm/GW
x = 0.90: F = 0.03787, beta = 1.1871 cm/GW
Floquet splitting / pair formula = 0.9964
intensity inside wafer = 10.0 GW/cm2
wafer thickness = 300 um
transmission without reflection = 0.6928
pulse length = 100 fs
carrier density at entrance = 1.899e+16 1/cm3
optical field amplitude = 1.772 MV/cm
Keldysh parameter = 37.4
coupled/parabolic beta, P set by mass, at 5/7 = 0.650
x of maximum with coupled bands = 0.6644
static dielectric constant (rough) = 9.5
exciton Rydberg = 25.1 meV
zero-separation p-wave enhancement at 5/7 = 1.494
x of maximum with this enhancement = 0.6728
index oscillator energy (rough) = 7.0 eV
x of maximum with index dispersion = 0.7018
leftover curvature share mu/mu' = 0.314
beta factor if remote bands alone gave that share = 1.163
hole mass along c axis (rough) = 2.0 m
anisotropy factor, light across c = 1.044
gap drop, 300 to 450 K (rough) = 75 meV
hot/cold beta at same wavelength = 1.078
dc field near breakdown (rough) = 3.0 MV/cm
electro-optic energy in that field = 0.274 eV
doping for band-filling check = 1.0e+19 1/cm3
Fermi energy at that doping, 0 K = 0.0846 eV
electron final energy at peak = 1.2143 eV
tests ok
```
